# Photoconductive gain of a fifty-well infrared detector: test program

```python
"""Photoconductive gain of a quantum-well infrared detector.

Result under test: g = p_e/(N p), which tends to 1/(N p) for small p.
  N    number of wells
  p    probability that a mobile electron entering a period is captured there
  p_e  probability that an excited electron escapes its own well
  g    electrons through the external circuit per absorbed photon
With transit time t_t and capture time t_c per period, p = t_t/(t_t+t_c)
and p_e = 1-p. Parameters are rough values for a cooled long-wave detector.
All internal quantities are in SI units; areal quantities are per m^2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq

q_e, hbar, k_B = const.e, const.hbar, const.k
wells, capture_prob = 50, 0.05
period, barrier_width = 50e-9, 45e-9
field, velocity = 1.0e6, 1.0e5
wavelength, absorption, photon_flux = 8.5e-6, 0.20, 1.0e21
temperature, sheet_density = 77.0, 5.0e15
mass, permittivity = 0.067 * const.m_e, 13.0 * const.epsilon_0
barrier_energy = 0.140 * q_e      # barrier edge above the ground subband
phonon_energy = 0.036 * q_e
contact_field_scale = 1.0e5       # field that raises injection by a factor e

transit_time = period / velocity
capture_time = transit_time * (1 - capture_prob) / capture_prob
gain_low = 1 / (wells * capture_prob)
gain_full = (1 - capture_prob) / (wells * capture_prob)


def solve_chain(injected, t_capture, ionization=0.0):
    """Steady rate equations of all periods for a given injected flux.

    Unknowns: flux leaving each period, and excitation rate of each well.
    An arriving electron may also free a bound one (probability ionization).
    """
    ratio = transit_time / t_capture
    matrix = np.zeros((2 * wells, 2 * wells))
    source = np.zeros(2 * wells)
    for k in range(wells):
        mobile, bound = k, wells + k
        matrix[mobile, k] = -(1 + ratio)
        matrix[mobile, wells + k] = 1
        matrix[bound, k] = ratio
        matrix[bound, wells + k] = -1
        if k == 0:
            source[mobile] = -(1 + ionization) * injected
            source[bound] = ionization * injected
        else:
            matrix[mobile, k - 1] = 1 + ionization
            matrix[bound, k - 1] = -ionization
    solution = np.linalg.solve(matrix, source)
    return solution[:wells], solution[wells:]


# Gain from the rate equations, also where the approximation is poor
for p in (0.01, 0.05, 0.3):
    flux, excitation = solve_chain(1.0, transit_time * (1 - p) / p)
    numeric = flux[-1] / excitation.sum()
    assert np.ptp(flux) < 1e-9
    assert abs(numeric / ((1 - p) / (wells * p)) - 1) < 1e-8
    assert abs((1 / (wells * p)) / numeric - 1 - p / (1 - p)) < 1e-8
flux, excitation = solve_chain(1.0, capture_time)
gain_chain = flux[-1] / excitation.sum()

# Random flights in the finite stack; barriers are numbered 0 to N
rng = np.random.default_rng(12345)


def fly(start_barrier):
    """Mean number of barriers crossed and fraction captured in a well."""
    position = start_barrier.copy()
    crossed = np.zeros(position.size)
    alive = np.ones(position.size, dtype=bool)
    captured = 0
    for _ in range(wells + 1):
        crossed[alive] += 1
        position[alive] += 1
        alive &= position <= wells
        caught = alive & (rng.random(position.size) < capture_prob)
        captured += caught.sum()
        alive &= ~caught
    return crossed.mean(), captured / position.size


samples = 400000
path_escaped, caught_escaped = fly(rng.integers(1, wells + 1, samples))
path_injected, caught_injected = fly(np.zeros(samples, dtype=int))
# Charge balance of the wells fixes the injection per escaped electron
injection = (1 - caught_escaped) / caught_injected
gain_primary = path_escaped / (wells + 1)
gain_refill = injection * path_injected / (wells + 1)
gain_flights = gain_primary + gain_refill
# Statistical error is about 0.2 percent
assert abs(injection / gain_low - 1) < 0.01
assert abs(gain_flights / gain_low - 1) < 0.01

# Lifetime form: mean drift distance over thickness
mean_time = quad(lambda x: x * np.exp(-x), 0, np.inf)[0] * capture_time
gain_lifetime = velocity * mean_time / (wells * period)
assert abs(gain_lifetime / gain_chain - 1) < 1e-7
fixed_capture_time = brentq(
    lambda t: -np.expm1(-transit_time / t) - capture_prob,
    transit_time, 1000 * transit_time, xtol=1e-24)
gain_fixed = fixed_capture_time / (wells * transit_time)
assert abs(gain_fixed * wells * -np.log1p(-capture_prob) - 1) < 1e-8

# Device figures
photon_energy = const.h * const.c / wavelength
responsivity_low = q_e * absorption * gain_low / photon_energy
responsivity_full = q_e * absorption * gain_full / photon_energy
photo_low = q_e * absorption * photon_flux * gain_low
photo_full = q_e * absorption * photon_flux * gain_full

# Dark current: Fermi occupation times semiclassical tunnelling probability.
# That factor is unreliable close to the barrier edge: wave transmission gives
# about 1.0 mA/cm^2 at 77 K, below the photocurrent. The estimate shows only
# that the two currents are comparable near this temperature.
state_density = mass / (np.pi * hbar**2)
force = q_e * field


def fermi_energy(temp):
    kt = k_B * temp
    return kt * np.log(np.expm1(sheet_density / (state_density * kt)))


def tunnel_exponent(depth):
    """Tunnelling exponent at energy 'depth' below the barrier edge."""
    far = np.maximum(depth - force * barrier_width, 0)
    factor = 4 * np.sqrt(2 * mass) / (3 * hbar * force)
    return factor * (depth**1.5 - far**1.5)


for depth in (0.02 * q_e, 0.12 * q_e):
    end = min(barrier_width, depth / force)
    direct = quad(lambda s: 2 * end * np.sqrt(
        2 * mass * max(depth - force * end * s, 0)) / hbar, 0, 1)[0]
    assert abs(direct / tunnel_exponent(depth) - 1) < 1e-5


def dark_current(temp):
    """Total, over-barrier part, and part from below the Fermi energy."""
    kt, ef = k_B * temp, fermi_energy(temp)
    energy = np.linspace(0, barrier_energy + 40 * kt, 40001)
    occupied = 1 / (np.exp((energy - ef) / kt) + 1)
    passing = np.exp(-tunnel_exponent(np.maximum(barrier_energy - energy, 0)))
    scale = q_e * velocity * state_density / period
    integrand = occupied * passing
    total = scale * trapezoid(integrand, energy)
    over = scale * kt * np.log1p(np.exp(-(barrier_energy - ef) / kt))
    low = energy <= ef
    deep = scale * trapezoid(integrand[low], energy[low])
    return total, over, deep


dark, dark_over, dark_deep = dark_current(temperature)
assert dark > dark_over and dark_deep < 1e-3 * dark
equal_temperature = brentq(lambda t: dark_current(t)[0] - photo_low, 40, 150)
ef = fermi_energy(temperature)
kt = k_B * temperature
final_energy = barrier_energy - phonon_energy
blocking = 1 / (np.exp((final_energy - ef) / kt) + 1)

# Finite injection ability: Gauss's law at fixed voltage sets contact field.
# Thermal emission is taken as proportional to well density, and emission and
# capture as independent of field; the even change of density rests on this.
photo_rate = absorption * photon_flux / wells / sheet_density
thermal_rate = dark / q_e * transit_time / capture_time / sheet_density


def biased_state(light_rate):
    def state(contact_field):
        change = (contact_field - field) / contact_field_scale
        injected = dark / q_e * np.exp(change)
        out, excited = solve_chain(injected, capture_time)
        density = excited / (light_rate + thermal_rate)
        steps = q_e * (density - sheet_density) / permittivity
        fields = contact_field + np.concatenate(([0.0], np.cumsum(steps)))
        return out[-1], density, fields
    root = brentq(lambda a: state(a)[2].mean() - field,
                  field - 5 * contact_field_scale,
                  field + 10 * contact_field_scale, xtol=1e-7, rtol=1e-14)
    out, density, fields = state(root)
    return out, density, fields[0]


flux_dark, density_dark, contact_dark = biased_state(0.0)
flux_light, density_light, contact_light = biased_state(photo_rate)
gain_contact = (flux_light - flux_dark) / (photo_rate * density_light.sum())
density_change = density_light.mean() / density_dark.mean() - 1
assert abs(gain_contact / gain_full - 1) < 0.01
assert contact_light > contact_dark

# Sensitivity to impact ionization of the wells
ionization = 0.001
flux_ion, excitation_ion = solve_chain(1.0, capture_time, ionization)
gain_ion = flux_ion[-1] / excitation_ion.sum()
expected_ion = 1 / (wells * (transit_time / capture_time - ionization))
assert abs(gain_ion / expected_ion - 1) < 1e-8
ion_threshold = barrier_energy - ef


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


mev = 1e-3 * q_e
show("Number of wells", wells)
show("Capture probability per well", capture_prob)
show("Period", period * 1e9, "nm")
show("Barrier width", barrier_width * 1e9, "nm")
show("Stack thickness", wells * period * 1e6, "um")
show("Mean field", field * 1e-5, "kV/cm")
show("Drift velocity", velocity * 100, "cm/s")
show("Transit time per period", transit_time * 1e12, "ps")
show("Capture time", capture_time * 1e12, "ps")
show("Total transit time", wells * transit_time * 1e12, "ps")
show("Gain, low-capture approximation", gain_low)
show("Gain per absorbed photon, full formula", gain_full)
show("Gain per absorbed photon, rate equations", gain_chain)
show("Excess of approximation over full", 100*(gain_low/gain_full-1), "%")
show("Lifetime ratio for fixed transit time", gain_fixed)
show("Mean periods crossed, unbounded stack", 1 / capture_prob)
show("Random flights: injected per escaped electron", injection, "", 3)
show("Random flights: gain from escaped electrons", gain_primary, "", 3)
show("Random flights: gain from injected electrons", gain_refill, "", 3)
show("Random flights: total gain per escaped", gain_flights, "", 3)
show("Wavelength", wavelength * 1e6, "um")
show("Photon energy", photon_energy / mev, "meV")
show("Absorbed fraction, whole stack", absorption)
show("Photon flux", photon_flux * 1e-4, "1/(cm^2 s)")
show("Responsivity, low-capture", responsivity_low, "A/W")
show("Responsivity, full", responsivity_full, "A/W")
show("Photocurrent density, low-capture", photo_low * 0.1, "mA/cm^2")
show("Photocurrent density, full", photo_full * 0.1, "mA/cm^2")
show("Operating temperature", temperature, "K")
show("Electron density per well", sheet_density * 1e-4, "1/cm^2")
show("Effective mass", mass / const.m_e, "electron masses")
show("Relative permittivity", permittivity / const.epsilon_0)
show("Barrier edge above ground subband", barrier_energy / mev, "meV")
show("Fermi energy above ground subband", ef / mev, "meV", 3)
show("Thermal energy", kt / mev, "meV", 3)
show("Dark current over the barrier", dark_over * 0.1, "mA/cm^2", 3)
show("Dark current with semiclassical tunnelling", dark * 0.1, "mA/cm^2", 3)
show("Semiclassical share from below Fermi energy", dark_deep / dark, "", 2)
show("Semiclassical dark equals photo at", equal_temperature, "K", 3)
show("Phonon energy in capture", phonon_energy / mev, "meV")
show("Occupation of capture final states", blocking, "", 2)
show("Contact field scale", contact_field_scale * 1e-5, "kV/cm")
show("Contact field rise", (contact_light-contact_dark)*1e-5, "kV/cm", 3)
show("Change of well density in light", 100 * density_change, "%", 2)
show("Gain with finite contact injection", gain_contact, "", 5)
show("Energy gained per period", force * period / mev, "meV")
show("Barrier edge above Fermi energy", ion_threshold / mev, "meV", 3)
show("Field for that energy in one period",
     ion_threshold / (q_e * period) * 1e-5, "kV/cm", 3)
show("Assumed ionization probability per well", ionization)
show("Gain with that ionization", gain_ion)
show("Gain change from that ionization", 100*(gain_ion/gain_full-1), "%", 3)
print("PASS")
```

Output:

```
Number of wells: 50
Capture probability per well: 0.05
Period: 50 nm
Barrier width: 45 nm
Stack thickness: 2.5 um
Mean field: 10 kV/cm
Drift velocity: 1e+07 cm/s
Transit time per period: 0.5 ps
Capture time: 9.5 ps
Total transit time: 25 ps
Gain, low-capture approximation: 0.4
Gain per absorbed photon, full formula: 0.38
Gain per absorbed photon, rate equations: 0.38
Excess of approximation over full: 5.263 %
Lifetime ratio for fixed transit time: 0.3899
Mean periods crossed, unbounded stack: 20
Random flights: injected per escaped electron: 0.399
Random flights: gain from escaped electrons: 0.254
Random flights: gain from injected electrons: 0.145
Random flights: total gain per escaped: 0.4
Wavelength: 8.5 um
Photon energy: 145.9 meV
Absorbed fraction, whole stack: 0.2
Photon flux: 1e+17 1/(cm^2 s)
Responsivity, low-capture: 0.5485 A/W
Responsivity, full: 0.521 A/W
Photocurrent density, low-capture: 1.282 mA/cm^2
Photocurrent density, full: 1.218 mA/cm^2
Operating temperature: 77 K
Electron density per well: 5e+11 1/cm^2
Effective mass: 0.067 electron masses
Relative permittivity: 13
Barrier edge above ground subband: 140 meV
Fermi energy above ground subband: 17.4 meV
Thermal energy: 6.64 meV
Dark current over the barrier: 0.563 mA/cm^2
Dark current with semiclassical tunnelling: 1.84 mA/cm^2
Semiclassical share from below Fermi energy: 7.1e-10
Semiclassical dark equals photo at: 75.5 K
Phonon energy in capture: 36 meV
Occupation of capture final states: 2.1e-06
Contact field scale: 1 kV/cm
Contact field rise: 0.507 kV/cm
Change of well density in light: -0.029 %
Gain with finite contact injection: 0.37983
Energy gained per period: 50 meV
Barrier edge above Fermi energy: 123 meV
Field for that energy in one period: 24.5 kV/cm
Assumed ionization probability per well: 0.001
Gain with that ionization: 0.3874
Gain change from that ionization: 1.94 %
PASS
```
